# The ion flux that maximises net fluorocarbon film growth: a program that tests the result

```python
"""
Net growth of a fluorocarbon film under ions and radicals.
Result under test: with a = s*R (s attachment probability on an open site,
R radical flux), b sites opened per ion and Y film units removed per ion,
  net growth    G(I) = a*b*I/(a + b*I) - Y*I        (I = ion flux)
  is largest at I* = (a/b)*(sqrt(b/Y) - 1), where G* = a*(1 - sqrt(Y/b))**2,
  provided b > Y > 0 and R, s, b, Y do not depend on I.
One film unit is one CF2 group. Fluxes are in 1e15 per cm2 per second.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

FLUX_UNIT = 1e15                      # per cm2 per s

# ---------- inputs of the example (rough typical values) ----------
pressure_mtorr = 10.0
gas_temperature = 500.0               # K
radical_fraction = 0.05
stick = 0.10
opened_per_ion = 2.0
removed_per_ion = 0.4
removed_on_oxide = 1.0                # includes carbon burnt by oxygen
film_density = 2.0                    # g/cm3
site_density = 1.0                    # 1e15 per cm2
electron_temperature = 3.0            # eV
ion_energy = 100.0                    # eV
unit_mass = (12.011 + 2 * 18.998) * const.atomic_mass
argon_mass = 39.95 * const.atomic_mass

pressure_pa = pressure_mtorr * 1e-3 * const.torr
radical_density = radical_fraction * pressure_pa / (const.k * gas_temperature)
mean_speed = np.sqrt(8 * const.k * gas_temperature / (np.pi * unit_mass))
radical_flux = radical_density * mean_speed / 4 * 1e-4 / FLUX_UNIT
units_per_cm3 = film_density * 1e-3 / unit_mass


# ---------- derived closed forms ----------
def growth_formula(ion, a, b, y):
    return a * b * ion / (a + b * ion) - y * ion


def optimum_formula(a, b, y):
    return a / b * (np.sqrt(b / y) - 1), a * (1 - np.sqrt(y / b)) ** 2


def cutoff_formula(a, b, y):
    return a / b * (b / y - 1)


# ---------- direct numerical model, from the site balance ----------
def surface(ion, rad=radical_flux, s=stick, b=opened_per_ion,
            y=removed_per_ion, ion_carbon=0.0, closing=1.0,
            closed_stick=0.0, fluorine=0.0, site_sputter=0.0,
            supply_power=0.0, reference_ion=1.0):
    """Open fraction and net growth; optional arguments add other effects."""
    r = rad * (ion / reference_ion) ** supply_power

    def site_rate(theta):
        loss = (closing + fluorine) * s * r + site_sputter * y * ion
        return b * ion * (1 - theta) - loss * theta

    theta = brentq(site_rate, 0.0, 1.0, xtol=1e-14)
    attached = r * (s * theta + closed_stick * (1 - theta))
    return theta, attached - (y - ion_carbon) * ion


def find_maximum(upper=100.0, **options):
    grid = np.linspace(0, upper, 801)
    values = [surface(x, **options)[1] for x in grid]
    k = int(np.argmax(values))
    assert 0 < k < len(grid) - 1, "maximum must be interior"
    found = minimize_scalar(lambda x: -surface(x, **options)[1],
                            bounds=(grid[k - 1], grid[k + 1]),
                            method="bounded", options={"xatol": 1e-9})
    return found.x, -found.fun


# ---------- optimum, coverage and cut-off for random parameters ----------
rng = np.random.default_rng(7)
for _ in range(8):
    rad = rng.uniform(50, 200)
    s = rng.uniform(0.05, 0.3)
    b = rng.uniform(1.0, 4.0)
    y = b * rng.uniform(0.05, 0.7)
    a = s * rad
    case = dict(rad=rad, s=s, b=b, y=y)
    ion_num, growth_num = find_maximum(upper=1.1 * a / y, **case)
    ion_opt, growth_opt = optimum_formula(a, b, y)
    assert abs(ion_num / ion_opt - 1) < 1e-4      # flat top limits the search
    assert abs(growth_num / growth_opt - 1) < 1e-8
    theta_num = surface(ion_num, **case)[0]
    assert abs(theta_num - (1 - np.sqrt(y / b))) < 1e-4
    removed_share = y * ion_num / (a * theta_num)
    assert abs(removed_share - (1 - theta_num)) < 1e-3
    zero = brentq(lambda x: surface(x, **case)[1], ion_num, 1.1 * a / y)
    assert abs(zero / cutoff_formula(a, b, y) - 1) < 1e-8
    assert abs(zero / ion_num - (1 + np.sqrt(b / y))) < 1e-3

# no growth at any ion flux when an ion removes more than it opens
for y in (opened_per_ion, 1.3 * opened_per_ion):
    assert all(surface(x, y=y)[1] < 0 for x in np.geomspace(0.01, 500, 60))

# ---------- the example ----------
a = stick * radical_flux
ion_best, growth_best = optimum_formula(a, opened_per_ion, removed_per_ion)
ion_zero = cutoff_formula(a, opened_per_ion, removed_per_ion)
ion_oxide = cutoff_formula(a, opened_per_ion, removed_on_oxide)
theta_best = surface(ion_best)[0]

# relaxation time of the open fraction, tested by time integration
tau = site_density / (opened_per_ion * ion_best + a)
run = solve_ivp(lambda t, th: (opened_per_ion * ion_best * (1 - th)
                               - a * th) / site_density,
                (0, tau), [0.0], rtol=1e-9, atol=1e-12)
assert abs(run.y[0, -1] / theta_best - (1 - np.exp(-1))) < 1e-6


# ---------- event-by-event simulation of single sites ----------
def simulate(ion, arrivals=4_000_000, sites=1000):
    """Net units gained per arriving radical, times the radical flux."""
    is_ion = rng.random(arrivals) < ion / (ion + radical_flux)
    sticks = rng.random(arrivals) < stick
    start = arrivals // 10                       # discard the transient
    radicals = int(np.count_nonzero(~is_ion[start:]))
    active = np.flatnonzero(is_ion | sticks)     # others change nothing
    first = rng.integers(0, sites, active.size).tolist()
    second = rng.integers(0, sites, active.size).tolist()
    sputters = (rng.random(active.size) < removed_per_ion).tolist()
    counted = (active >= start).tolist()
    kinds = is_ion[active].tolist()
    is_open = [False] * sites
    gained = 0
    for kind, i, j, sput, count in zip(kinds, first, second,
                                       sputters, counted):
        if kind:                                 # an ion opens two sites
            is_open[i] = True
            is_open[j] = True
            if sput and count:
                gained -= 1
        elif is_open[i]:                         # a radical attaches
            is_open[i] = False
            if count:
                gained += 1
    return gained / radicals * radical_flux


assert opened_per_ion == 2.0                     # the simulation opens two
simulated = {}
for factor in (0.5, 1.0, 2.0):
    simulated[factor] = simulate(factor * ion_best)
    expected = growth_formula(factor * ion_best, a, opened_per_ion,
                              removed_per_ion)
    assert abs(simulated[factor] / expected - 1) < 0.04   # counting noise
assert simulated[1.0] > max(simulated[0.5], simulated[2.0])

# ---------- oxide against silicon ----------
oxide_threshold = np.sqrt(opened_per_ion * removed_per_ion)
assert abs(surface(ion_best, y=oxide_threshold)[1]) < 1e-9 * a
assert surface(ion_best, y=0.98 * oxide_threshold)[1] > 0
assert surface(ion_best, y=1.02 * oxide_threshold)[1] < 0
for x in np.linspace(1.01 * ion_oxide, 0.99 * ion_zero, 20):
    assert surface(x)[1] > 0 > surface(x, y=removed_on_oxide)[1]
assert surface(0.99 * ion_oxide, y=removed_on_oxide)[1] > 0

# ---------- two cases without a maximum ----------
many = np.geomspace(0.1, 1000, 80)
carbon_rich = [surface(x, ion_carbon=1.25 * removed_per_ion)[1] for x in many]
assert np.all(np.diff(carbon_rich) > 0)
linked = [surface(x, supply_power=1.0, reference_ion=ion_best)[1] / x
          for x in many]
assert np.ptp(linked) < 1e-9 and linked[0] > 0   # growth proportional to flux

# ---------- size of neglected effects ----------
warm, cool, binding = 350.0, 300.0, 0.1          # K, K, eV
warm_factor = np.exp(binding * const.e / const.k * (1 / warm - 1 / cool))
effects = [
    ("ions bring 0.2 unit each", dict(ion_carbon=0.2)),
    ("half of attachments leave site open", dict(closing=0.5)),
    ("closed-site sticking 0.002", dict(closed_stick=0.002)),
    ("F closes sites at 20% of radical rate", dict(fluorine=0.2)),
    ("sputtering also removes open sites", dict(site_sputter=1.0)),
    ("radical flux ~ (ion flux)^0.3",
     dict(supply_power=0.3, reference_ion=ion_best)),
    ("surface 350 K not 300 K, 0.1 eV binding",
     dict(s=stick * warm_factor)),
]


def nm_per_min(growth):
    return growth * FLUX_UNIT / units_per_cm3 * 1e7 * 60


def current(ion):                                # mA/cm2
    return ion * FLUX_UNIT * const.e * 1e3


bohm_speed = np.sqrt(electron_temperature * const.e / argon_mass)
plasma_density = ion_best * FLUX_UNIT / (0.61 * bohm_speed * 100)

print(f"pressure {pressure_mtorr:.0f} mTorr, gas {gas_temperature:.0f} K, "
      f"CF2 fraction {radical_fraction:.2f}")
print(f"attachment probability on open site s = {stick:.2f}")
print(f"sites opened per ion = {opened_per_ion:.1f}, "
      f"units removed per ion = {removed_per_ion:.1f}")
print(f"film density = {film_density:.1f} g/cm3 = "
      f"{units_per_cm3:.3e} CF2 units/cm3")
print(f"radical density = {radical_density * 1e-6:.3e} cm^-3")
print(f"radical mean speed = {mean_speed:.1f} m/s")
print(f"radical flux = {radical_flux * FLUX_UNIT:.3e} cm^-2 s^-1")
print(f"s * radical flux = {a * FLUX_UNIT:.3e} cm^-2 s^-1")
print(f"sqrt(opened/removed) = "
      f"{np.sqrt(opened_per_ion / removed_per_ion):.4f}")
print(f"optimum ion flux = {ion_best * FLUX_UNIT:.3e} cm^-2 s^-1")
print(f"optimum ion current density = {current(ion_best):.3f} mA/cm2")
print(f"open fraction at optimum = {theta_best:.4f}")
print(f"attachment at optimum = {nm_per_min(a * theta_best):.1f} nm/min")
print(f"sputtering at optimum = "
      f"{nm_per_min(removed_per_ion * ion_best):.1f} nm/min")
print(f"maximum net growth = {growth_best * FLUX_UNIT:.3e} cm^-2 s^-1")
print(f"maximum net growth = {nm_per_min(growth_best):.1f} nm/min")
for factor in (0.5, 1.0, 2.0):
    print(f"net growth at {factor:.1f} x optimum: formula "
          f"{nm_per_min(surface(factor * ion_best)[1]):.1f}, simulated "
          f"{nm_per_min(simulated[factor]):.1f} nm/min")
print(f"growth ends at {ion_zero * FLUX_UNIT:.3e} cm^-2 s^-1 = "
      f"{current(ion_zero):.3f} mA/cm2")
print(f"relaxation time of open sites (1e15 sites/cm2) = {tau * 1e3:.1f} ms")
print(f"plasma density just outside presheath (Ar+, Te {electron_temperature:.0f} eV) = "
      f"{plasma_density:.2e} cm^-3")
print(f"ion heat load at {ion_energy:.0f} eV = "
      f"{current(ion_best) * 1e-3 * ion_energy:.3f} W/cm2")
print(f"loss per ion on oxide = {removed_on_oxide:.2f}, "
      f"threshold = {oxide_threshold:.3f}")
print(f"film on Si but not on oxide (if loss per ion stays fixed): {current(ion_oxide):.3f} to "
      f"{current(ion_zero):.3f} mA/cm2")
print("neglected effects: optimum flux and peak growth over base values")
for label, options in effects:
    ion_new, growth_new = find_maximum(**options)
    print(f"  {label}: {ion_new / ion_best:.3f}, "
          f"{growth_new / growth_best:.3f}")
print("all good")
```

Printed output:

```
pressure 10 mTorr, gas 500 K, CF2 fraction 0.05
attachment probability on open site s = 0.10
sites opened per ion = 2.0, units removed per ion = 0.4
film density = 2.0 g/cm3 = 2.409e+22 CF2 units/cm3
radical density = 9.656e+12 cm^-3
radical mean speed = 460.1 m/s
radical flux = 1.111e+17 cm^-2 s^-1
s * radical flux = 1.111e+16 cm^-2 s^-1
sqrt(opened/removed) = 2.2361
optimum ion flux = 6.865e+15 cm^-2 s^-1
optimum ion current density = 1.100 mA/cm2
open fraction at optimum = 0.5528
attachment at optimum = 153.0 nm/min
sputtering at optimum = 68.4 nm/min
maximum net growth = 3.394e+15 cm^-2 s^-1
maximum net growth = 84.6 nm/min
net growth at 0.5 x optimum: formula 71.5, simulated 71.3 nm/min
net growth at 1.0 x optimum: formula 84.6, simulated 84.4 nm/min
net growth at 2.0 x optimum: formula 60.2, simulated 60.2 nm/min
growth ends at 2.222e+16 cm^-2 s^-1 = 3.559 mA/cm2
relaxation time of open sites (1e15 sites/cm2) = 40.3 ms
plasma density just outside presheath (Ar+, Te 3 eV) = 4.18e+10 cm^-3
ion heat load at 100 eV = 0.110 W/cm2
loss per ion on oxide = 1.00, threshold = 0.894
film on Si but not on oxide (if loss per ion stays fixed): 0.890 to 3.559 mA/cm2
neglected effects: optimum flux and peak growth over base values
  ions bring 0.2 unit each: 1.749, 1.530
  half of attachments leave site open: 0.875, 1.530
  closed-site sticking 0.002: 0.982, 1.029
  F closes sites at 20% of radical rate: 1.011, 0.852
  sputtering also removes open sites: 0.833, 0.833
  radical flux ~ (ion flux)^0.3: 1.664, 1.088
  surface 350 K not 300 K, 0.1 eV binding: 0.575, 0.575
all good
```
